# Valence-edge and band-offset shifts from a Hubbard correction on oxygen 2p: a program that tests the result

```python
# RESULT UNDER TEST
# A Dudarev correction E_U = (U/2) Tr(n - n n) per spin on strictly filled
# oxygen 2p orbitals shifts a nondegenerate valence edge by -U*w/2 to first
# order, and raises the semiconductor/oxide valence offset by U*w/2.
# U: Hubbard parameter (eV); n: 2p occupation matrix per spin;
# w: 2p weight of the edge state. If n < 1 the direct term is U*(1/2-n)*w,
# and an electrostatic response, in general also of first order in U, must
# be added.
# Model: oxide chain with O 2s, O 2p, metal d; silicon as a two-site chain.
# Energies in eV, lengths in nm, k in units of 1/(oxide cell length).
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import e, epsilon_0, physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
U_EX = 4.0
E_S, E_P, E_D = -16.0, 0.0, 7.0
T_PP, T_SP, T_PD = 0.3, 2.0, 1.2
E_SI, BOND_STRONG, BOND_WEAK = 4.2, 2.0, 1.4
T_LINK = 1.0
AREA, D_SI, D_OX = 0.15, 0.136, 0.20
SHORT_RANGE = 6.0
N_SI, N_OX = 30, 14
rng = np.random.default_rng(7)


def dudarev_energy(n, u):
    return 0.5 * u * np.trace(n - n @ n).real


# ---------- potential as the derivative of the energy ----------
a = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
b = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
n_test, dn = (a + a.conj().T) / 4, (b + b.conj().T) / 2
step = 1e-4
numeric = (dudarev_energy(n_test + step * dn, U_EX)
           - dudarev_energy(n_test - step * dn, U_EX)) / (2 * step)
assert abs(numeric - np.trace(U_EX * (np.eye(3) / 2 - n_test) @ dn).real) < 1e-8

# ---------- generic matrix: strict filling leaves the density alone ----------
q_all = np.linalg.qr(rng.normal(size=(9, 9)))[0]
levels = np.array([-5, -4, -3, -1, -1, 1, 2, 3, 4.0])  # five occupied
h_gen = q_all @ np.diag(levels) @ q_all.T
occ_space = q_all[:, :5]
filled = occ_space @ np.linalg.qr(rng.normal(size=(5, 3)))[0]
p_gen = filled @ filled.T


def occupied_projector(h, count):
    vec = np.linalg.eigh(h)[1][:, :count]
    return vec @ vec.T


rho_gen = occupied_projector(h_gen, 5)
h_u = h_gen - 0.5 * U_EX * p_gen
change_filled = np.abs(occupied_projector(h_u, 5) - rho_gen).max()
assert change_filled < 1e-10
assert np.allclose(np.linalg.eigvalsh(h_u)[5:], levels[5:], atol=1e-10)
tilted = np.cos(0.3) * filled[:, 0] + np.sin(0.3) * q_all[:, 6]
h_tilt = h_gen - 0.5 * U_EX * np.outer(tilted, tilted)
change_tilted = np.abs(occupied_projector(h_tilt, 5) - rho_gen).max()
assert change_tilted > 1e-3
# twofold degenerate edge: the smallest projector eigenvalue sets the slope
edge_pair = q_all[:, 3:5]
w_pair = np.linalg.eigvalsh(edge_pair.T @ p_gen @ edge_pair)
u_small = 1e-4
slope_deg = (np.linalg.eigvalsh(h_gen - 0.5 * u_small * p_gen)[4] + 1) / u_small
assert abs(slope_deg + 0.5 * w_pair[0]) < 1e-3


# ---------- bulk oxide bands; orbital order: O 2s, O 2p, metal d ----------
def bands(k, t_pd, shift=(0.0, 0.0, 0.0)):
    k = np.atleast_1d(k)
    h = np.zeros((k.size, 3, 3), complex)
    h[:, 0, 0] = E_S + shift[0]
    h[:, 1, 1] = E_P + 2 * T_PP * np.cos(k) + shift[1]
    h[:, 2, 2] = E_D + shift[2]
    h[:, 0, 1] = 2j * T_SP * np.sin(k)
    h[:, 1, 0] = h[:, 0, 1].conj()
    h[:, 2, 1] = t_pd * (1 - np.exp(1j * k))
    h[:, 1, 2] = h[:, 2, 1].conj()
    return np.linalg.eigh(h)


K_GRID = np.linspace(0, np.pi, 401)


def valence_edge(t_pd, shift=(0.0, 0.0, 0.0)):
    guess = K_GRID[np.argmax(bands(K_GRID, t_pd, shift)[0][:, 1])]
    best = minimize_scalar(lambda k: -bands(k, t_pd, shift)[0][0, 1],
                           bounds=(guess - 0.02, guess + 0.02),
                           method="bounded", options={"xatol": 1e-10})
    val, vec = bands(best.x, t_pd, shift)
    return val[0, 1], best.x, np.abs(vec[0, :, 1])**2


def conduction_edge(t_pd, shift=(0.0, 0.0, 0.0)):
    return bands(K_GRID, t_pd, shift)[0][:, 2].min()


def bulk_occupation(t_pd, p_shift=0.0):
    k = (np.arange(200) + 0.5) * 2 * np.pi / 200
    vec = bands(k, t_pd, (0.0, p_shift, 0.0))[1]
    return (np.abs(vec[:, 1, :2])**2).sum(axis=1).mean()


# strictly filled case (no p-d mixing)
ev0, k0, weight0 = valence_edge(0.0)
w = weight0[1]
n_strict = bulk_occupation(0.0)
assert abs(n_strict - 1) < 1e-12


def strict_shift(u):
    return valence_edge(0.0, (0.0, -0.5 * u, 0.0))[0] - ev0


assert abs(strict_shift(1e-3) / 1e-3 + w / 2) < 1e-4
for u in (0.5, 1, 2, 4, 6, 8):
    assert -0.5 * u * w - 1e-12 <= strict_shift(u) <= 0

# second-order coefficient: mixing with other bands and motion of the edge in k
val0, vec0 = bands(k0, 0.0)
separation = val0[0, 1] - val0[0, 0]
mixing = sum(abs(vec0[0, 1, j].conj() * vec0[0, 1, 1])**2
             / (val0[0, 1] - val0[0, j]) for j in (0, 2))


def p_weight(k):
    return abs(bands(k, 0.0)[1][0, 1, 1])**2


dk = 1e-3
dw_dk = (p_weight(k0 + dk) - p_weight(k0 - dk)) / (2 * dk)
curvature = (bands(k0 + dk, 0.0)[0][0, 1] - 2 * val0[0, 1]
             + bands(k0 - dk, 0.0)[0][0, 1]) / dk**2
motion = dw_dk**2 / (2 * abs(curvature))
u_small = 0.05
remainder = strict_shift(u_small) + 0.5 * u_small * w
second_small = (u_small / 2)**2 * (mixing + motion)
assert abs(remainder / second_small - 1) < 0.01
second_ex = (U_EX / 2)**2 * (mixing + motion)

# total-energy road: one hole in the Bloch edge state, and a localized hole
N_RING = 400
bloch_p = np.sqrt(w / N_RING) * np.exp(1j * k0 * np.arange(N_RING))
hole_spread = sum(dudarev_energy(np.array([[1 - abs(c)**2]]), U_EX)
                  for c in bloch_p)
hole_local = dudarev_energy(np.array([[0.0]]), U_EX)
assert abs(hole_spread - U_EX * w / 2) < U_EX / N_RING
assert abs(hole_local) < 1e-14

# partly filled case (p-d mixing), electrostatic potential held fixed
evm, km, weightm = valence_edge(T_PD)
n_mix = bulk_occupation(T_PD)


def fixed_hartree_shift(u):
    n = n_mix
    for _ in range(200):
        new = bulk_occupation(T_PD, u * (0.5 - n))
        done = abs(new - n) < 1e-13
        n = new
        if done:
            break
    assert done
    return valence_edge(T_PD, (0.0, u * (0.5 - n), 0.0))[0] - evm


slope_mix = fixed_hartree_shift(1e-3) / 1e-3
assert abs(slope_mix - (0.5 - n_mix) * weightm[1]) < 1e-3
assert abs(slope_mix + 0.5 * weightm[1]) > 0.01  # filled formula fails here

# ---------- silicon/oxide slab with self-consistent electrostatics ----------
n_si_sites = 2 * N_SI
s_index = n_si_sites + 2 * np.arange(N_OX)
p_index = s_index + 1
d_index = n_si_sites + 2 * N_OX + np.arange(N_OX - 1)
n_orb = n_si_sites + 3 * N_OX - 1
n_occ = N_SI + 2 * N_OX
o_plane = n_si_sites + np.arange(N_OX)
m_plane = n_si_sites + N_OX + np.arange(N_OX - 1)
n_plane = n_si_sites + 2 * N_OX - 1
to_plane = np.zeros((n_plane, n_orb))
to_plane[np.arange(n_si_sites), np.arange(n_si_sites)] = 1
to_plane[o_plane, s_index] = 1
to_plane[o_plane, p_index] = 1
to_plane[m_plane, d_index] = 1
x = np.zeros(n_plane)
x[:n_si_sites] = D_SI * np.arange(n_si_sites)
x_start = x[n_si_sites - 1] + D_OX
x[o_plane] = x_start + 2 * D_OX * np.arange(N_OX)
x[m_plane] = x_start + D_OX + 2 * D_OX * np.arange(N_OX - 1)
sheet = e / epsilon_0 * 1e9 / (2 * AREA)  # eV per nm for one electron
coulomb = -sheet * np.abs(x[:, None] - x[None, :]) + SHORT_RANGE * np.eye(n_plane)


def build_slab(t_pd, link_p, link_d):
    h = np.zeros((n_orb, n_orb))

    def couple(i, j, t):
        h[i, j] = h[j, i] = t

    for i in range(n_si_sites):
        h[i, i] = E_SI
        if i + 1 < n_si_sites:
            couple(i, i + 1, -BOND_STRONG if i % 2 == 0 else -BOND_WEAK)
    for j in range(N_OX):
        h[s_index[j], s_index[j]] = E_S
        h[p_index[j], p_index[j]] = E_P
        if j + 1 < N_OX:
            h[d_index[j], d_index[j]] = E_D
            couple(p_index[j], p_index[j + 1], T_PP)
            couple(s_index[j], p_index[j + 1], T_SP)
            couple(p_index[j], s_index[j + 1], -T_SP)
            couple(d_index[j], p_index[j], t_pd)
            couple(d_index[j], p_index[j + 1], -t_pd)
    couple(n_si_sites - 1, p_index[0], link_p)
    couple(n_si_sites - 1, d_index[0], link_d)
    return h


def orbital_density(h):
    vec = np.linalg.eigh(h)[1][:, :n_occ]
    return (vec**2).sum(axis=1)


def response_matrix(h):
    val, vec = np.linalg.eigh(h)
    assert val[n_occ] - val[n_occ - 1] > 0.1
    pairs = (vec[:, :n_occ, None] * vec[:, None, n_occ:]).reshape(n_orb, -1)
    gaps = (val[:n_occ, None] - val[None, n_occ:]).ravel()
    return 4 * (pairs / gaps) @ pairs.T  # both spins


def solve_slab(h, u):
    rho0 = orbital_density(h)
    chi = response_matrix(h)
    dielectric = np.eye(n_plane) - coulomb @ to_plane @ chi @ to_plane.T
    v, n = np.zeros(n_plane), rho0[p_index]
    for _ in range(400):
        pot = to_plane.T @ v
        pot[p_index] += u * (0.5 - n)
        rho = orbital_density(h + np.diag(pot))
        residual = coulomb @ to_plane @ (2 * (rho - rho0)) - v
        change = np.abs(rho[p_index] - n).max()
        n = rho[p_index]
        if np.abs(residual).max() < 1e-8 and change < 1e-9:
            return v, n, 2 * to_plane @ (rho - rho0)
        v = v + np.linalg.solve(dielectric, residual)
    raise AssertionError("slab iteration did not converge")


MID = N_OX // 2


def interior(v):
    v_si = v[N_SI - 1:N_SI + 1].mean()
    return v_si, v[o_plane[MID]], v[m_plane[MID - 1:MID + 1]].mean()


def offsets(t_pd, v, u, n):
    v_si, v_o, v_m = interior(v)
    shift = (v_o, v_o + u * (0.5 - n[MID]), v_m)
    half_gap = BOND_STRONG - BOND_WEAK
    vbo = E_SI - half_gap + v_si - valence_edge(t_pd, shift)[0]
    cbo = conduction_edge(t_pd, shift) - (E_SI + half_gap + v_si)
    return np.array([vbo, cbo])


zero_v = np.zeros(n_plane)
# strictly filled slab: no charge moves, so the line-up is fixed
h_strict = build_slab(0.0, 0.0, T_LINK)
v_s, n_s, dq_s = solve_slab(h_strict, U_EX)
assert np.abs(v_s).max() < 1e-7 and np.abs(dq_s).max() < 1e-9
off_s0 = offsets(0.0, zero_v, 0.0, n_s)
off_s = offsets(0.0, v_s, U_EX, n_s)
assert abs((off_s - off_s0)[1]) < 1e-6
# small U: the offset change departs from U*w/2 by the second-order term
u_small = 0.05
v_w, n_w, _ = solve_slab(h_strict, u_small)
gap_small = u_small * w / 2 - (offsets(0.0, v_w, u_small, n_w) - off_s0)[0]
assert abs(gap_small / second_small - 1) < 0.02
# example U: the next order is relatively (U/2)/separation, because U brings
# the 2p band closer to the 2s band; twice that also covers edge motion in k
deviation = U_EX * w / 2 - (off_s - off_s0)[0]
assert 0 < deviation < second_ex * (1 + U_EX / separation)

# partly filled slab: charge moves and the potential responds
h_mix = build_slab(T_PD, T_LINK, 0.0)
n_start = orbital_density(h_mix)[p_index]
assert abs(n_start[MID] - n_mix) < 1e-3
off_m0 = offsets(T_PD, zero_v, 0.0, n_start)
v_m, n_m, dq_m = solve_slab(h_mix, U_EX)
off_m = offsets(T_PD, v_m, U_EX, n_m)
assert np.abs(dq_m).max() > 1e-3
tilt_si = abs(v_m[N_SI - 4] - v_m[N_SI + 4])
tilt_ox = abs(v_m[o_plane[MID - 2]] - v_m[o_plane[MID + 2]])
assert max(tilt_si, tilt_ox) < 0.01  # no macroscopic field in the interiors

# first-order response formula against the self-consistent slab at small U
chi = response_matrix(h_mix)
drive = np.zeros(n_orb)
drive[p_index] = 0.5 - n_start
dielectric = np.eye(n_plane) - coulomb @ to_plane @ chi @ to_plane.T
v_lin = np.linalg.solve(dielectric, coulomb @ to_plane @ chi @ drive)
si_lin, o_lin, m_lin = interior(v_lin)
direct = (0.5 - n_start[MID]) * weightm[1]
hartree = (weightm[0] + weightm[1]) * o_lin + weightm[2] * m_lin
vbo_slope = si_lin - direct - hartree
u_small = 0.02
v_t, n_t, _ = solve_slab(h_mix, u_small)
slope_scf = (offsets(T_PD, v_t, u_small, n_t) - off_m0)[0] / u_small
assert abs(slope_scf - vbo_slope) < 3e-3


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS")
show("Hubbard U", U_EX, "eV", 1)
print(f"levels O 2s, O 2p, metal d: {E_S}, {E_P}, {E_D} eV")
print(f"hoppings pp, sp, pd: {T_PP}, {T_SP}, {T_PD} eV")
print(f"Si level, strong, weak bond: {E_SI}, {BOND_STRONG}, {BOND_WEAK} eV")
print(f"interface link, short-range repulsion: {T_LINK}, {SHORT_RANGE} eV")
print(f"area per chain: {AREA} nm^2; spacings Si, oxide: {D_SI}, {D_OX} nm")
print(f"slab: {N_SI} Si cells, {N_OX} O planes")
print("GENERIC MATRIX")
print(f"density-matrix change, filled orbitals: {change_filled:.1e}")
show("density-matrix change, tilted orbital", change_tilted)
print(f"degenerate edge, projector eigenvalues: {w_pair[0]:.4f}, {w_pair[1]:.4f}")
show("degenerate edge, computed slope dE/dU", slope_deg)
print("STRICTLY FILLED 2p")
show("oxide gap at U=0", conduction_edge(0.0) - ev0, "eV")
show("valence edge at U=0", ev0, "eV")
show("edge position k", k0, "rad per cell")
show("edge 2p weight w", w)
show("separation of edge from 2s band at same k", separation, "eV")
show("first-order edge shift -Uw/2", -U_EX * w / 2, "eV")
show("same in Hartree", -U_EX * w / 2 / HARTREE_EV, "Ha", 5)
show("edge shift by diagonalization", strict_shift(U_EX), "eV")
show("second-order term, band mixing", (U_EX / 2)**2 * mixing, "eV", 5)
show("second-order term, edge motion in k", (U_EX / 2)**2 * motion, "eV", 5)
show("all orders beyond the first", deviation, "eV", 5)
show("E_U of a hole spread over 400 cells", hole_spread, "eV")
show("E_U of a hole emptying one orbital", hole_local, "eV")
show("valence offset at U=0", off_s0[0], "eV")
show("valence offset with U", off_s[0], "eV")
show("valence offset change", off_s[0] - off_s0[0], "eV")
show("conduction offset change", abs(off_s[1] - off_s0[1]), "eV")
print("PARTLY FILLED 2p (p-d mixing)")
show("2p occupation per spin n at U=0", n_mix)
show("edge 2p weight w", weightm[1])
show("filled-orbital estimate -Uw/2", -U_EX * weightm[1] / 2, "eV")
show("direct term U(1/2-n)w", U_EX * (0.5 - n_mix) * weightm[1], "eV")
show("edge shift, fixed electrostatics", fixed_hartree_shift(U_EX), "eV")
show("first-order Hartree shift of oxide edge minus Si",
     U_EX * (hartree - si_lin), "eV")
show("first-order offset change with response", U_EX * vbo_slope, "eV")
show("offset slope per U, response formula", vbo_slope)
show("offset slope per U, self-consistent slab", slope_scf)
show("valence offset at U=0", off_m0[0], "eV")
show("self-consistent valence offset change", off_m[0] - off_m0[0], "eV")
show("self-consistent conduction offset change", off_m[1] - off_m0[1], "eV")
show("2p occupation per spin with U, mid-oxide", n_m[MID])
show("electrons gained by a mid-oxide O plane", dq_m[o_plane[MID]])
print(f"residual potential tilt Si, oxide: {tilt_si:.1e}, {tilt_ox:.1e} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS
Hubbard U: 4.0 eV
levels O 2s, O 2p, metal d: -16.0, 0.0, 7.0 eV
hoppings pp, sp, pd: 0.3, 2.0, 1.2 eV
Si level, strong, weak bond: 4.2, 2.0, 1.4 eV
interface link, short-range repulsion: 1.0, 6.0 eV
area per chain: 0.15 nm^2; spacings Si, oxide: 0.136, 0.2 nm
slab: 30 Si cells, 14 O planes
GENERIC MATRIX
density-matrix change, filled orbitals: 1.0e-15
density-matrix change, tilted orbital: 0.0449
degenerate edge, projector eigenvalues: 0.0692, 0.9990
degenerate edge, computed slope dE/dU: -0.0346
STRICTLY FILLED 2p
oxide gap at U=0: 5.9649 eV
valence edge at U=0: 1.0351 eV
edge position k: 1.2457 rad per cell
edge 2p weight w: 0.9528
separation of edge from 2s band at same k: 17.8785 eV
first-order edge shift -Uw/2: -1.9057 eV
same in Hartree: -0.07003 Ha
edge shift by diagonalization: -1.8932 eV
second-order term, band mixing: 0.01006 eV
second-order term, edge motion in k: 0.00114 eV
all orders beyond the first: 0.01244 eV
E_U of a hole spread over 400 cells: 1.9011 eV
E_U of a hole emptying one orbital: 0.0000 eV
valence offset at U=0: 2.5649 eV
valence offset with U: 4.4582 eV
valence offset change: 1.8932 eV
conduction offset change: 0.0000 eV
PARTLY FILLED 2p (p-d mixing)
2p occupation per spin n at U=0: 0.9514
edge 2p weight w: 0.9328
filled-orbital estimate -Uw/2: -1.8655 eV
direct term U(1/2-n)w: -1.6840 eV
edge shift, fixed electrostatics: -1.7382 eV
first-order Hartree shift of oxide edge minus Si: 0.5167 eV
first-order offset change with response: 1.1673 eV
offset slope per U, response formula: 0.2918
offset slope per U, self-consistent slab: 0.2920
valence offset at U=0: 2.8137 eV
self-consistent valence offset change: 1.2894 eV
self-consistent conduction offset change: -0.1370 eV
2p occupation per spin with U, mid-oxide: 0.9633
electrons gained by a mid-oxide O plane: 0.0243
residual potential tilt Si, oxide: 8.9e-09, 1.1e-08 eV
ALL CHECKS PASSED
```
